**Flat growth curves and hidden slow sites**

The program tests the claim that a flat curve of growth per cycle against pulse time bounds the growth gained in the window, but does not by itself bound the missing growth. A known lower limit on the site rates is one way to obtain such a bound. Here $f$ is the slow fraction, $k_1$ and $k_2$ are the fast and slow rates (`k_fast`, `k_slow`), $G_\infty$ is the growth at full saturation, and $\sigma$ is the error of the growth per cycle. The program asserts that the growth law agrees with a simulation of random hits on individual sites, and that the rise and the missing growth agree with numerically integrated rate equations. It also asserts the bound for random mixtures of rates above the limit, its failure for a slower class, and the detection powers against simulated noisy data. In the alumina-like example the growth rises by 0.22 $\sigma$ between 0.5 and 2 s, while 14.7 per cent of the full growth is missing. A one-class exponential fits the noise-free curve to within 0.00016 nm per cycle and reports complete saturation. A pulse of about 33 s is needed for an expected rise of three standard errors. Exchange between slow and fast sites, if quick enough, would remove the effect.

## Check in Python

```python
"""
Result under test: a flat growth-versus-pulse curve bounds the growth gained
inside the pulse window, but not by itself the growth still missing. A known
lower limit on the rates of the remaining sites is one way to bound that too.

Two site classes, irreversible first-order uptake:
  G(t) = G_inf [1 - (1-f) exp(-k_fast t) - f exp(-k_slow t)]
f: slow fraction; G_inf: growth per cycle with all sites reacted;
t_a, t_b: first and last pulse time of the window; sigma: error of G.
SI units inside for gas kinetics; growth in nm per cycle; times in s.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, curve_fit
from scipy.stats import chi2, ncx2, norm

rng = np.random.default_rng(12345)

# Rough typical values for alumina growth; slow sites are illustrative
temperature = 473.0            # K
pressure_torr = 0.01
mass_u = 72.09                 # trimethylaluminium monomer
s_fast = 0.01                  # reaction probability per hit
extra_barrier = 0.35           # eV
f = 0.15
sites_nm2 = 4.0                # one Al atom taken up per site
film_density = 3.0             # g/cm3
oxide_mass_u = 101.96          # Al2O3 formula unit
cycles, thickness_error = 200, 0.2   # error in nm
t_a, t_b = 0.5, 2.0
window = t_b - t_a
pulses = np.linspace(t_a, t_b, 7)

kT_J = const.k * temperature
kT = kT_J / const.eV
mass = mass_u * const.atomic_mass
pressure = pressure_torr * const.torr
flux = pressure / np.sqrt(2 * np.pi * mass * kT_J)
hit_rate = flux / (sites_nm2 * 1e18)
s_slow = s_fast * np.exp(-extra_barrier / kT)
k_fast, k_slow = s_fast * hit_rate, s_slow * hit_rate
al_per_nm3 = 2 * film_density * 1e3 / (oxide_mass_u * const.atomic_mass) / 1e27
G_inf = sites_nm2 / al_per_nm3
sigma = thickness_error / cycles


def growth(t):
    return G_inf * (1 - (1 - f) * np.exp(-k_fast * t) - f * np.exp(-k_slow * t))


def missing_ode(times, frac=f, slow=k_slow, hop=0.0):
    """Vacant fraction from the rate equations, with optional site exchange."""
    back = hop * frac / (1 - frac)

    def rhs(t, v):
        to_fast = hop * v[1] - back * v[0]
        return [-k_fast * v[0] + to_fast, -slow * v[1] - to_fast]
    times = np.atleast_1d(np.asarray(times, dtype=float))
    sol = solve_ivp(rhs, (0, times[-1]), [1 - frac, frac], method="LSODA",
                    t_eval=times, rtol=1e-10, atol=1e-13)
    assert sol.success
    return sol.y.sum(axis=0)


# Flux: one-sided average over the Maxwell velocity distribution
v_th = np.sqrt(kT_J / mass)
mean_vz = v_th * quad(lambda x: x * np.exp(-x * x / 2) / np.sqrt(2 * np.pi),
                      0, 12)[0]
assert abs(pressure / kT_J * mean_vz / flux - 1) < 1e-8

# Growth law: individual sites struck at random until a hit reacts
n_sites = 1_000_000
n_slow = int(round(f * n_sites))
hits = np.concatenate([rng.geometric(s_fast, n_sites - n_slow),
                       rng.geometric(s_slow, n_slow)])
reaction_time = rng.gamma(hits.astype(float)) / hit_rate
for t in (0.01, 0.04, 2.0, 50.0, 200.0):
    p = growth(t) / G_inf
    error = np.sqrt(p * (1 - p) / n_sites)
    assert abs(np.mean(reaction_time < t) - p) < 5 * error

# Rise, missing growth and their ratio, against the rate equations
miss_a, miss_b = missing_ode([t_a, t_b])
rise = growth(t_b) - growth(t_a)
missing = G_inf - growth(t_b)
ratio = 1 / np.expm1(k_slow * window)
assert abs(G_inf * (miss_a - miss_b) / rise - 1) < 1e-4
assert abs(miss_b / (miss_a - miss_b) / ratio - 1) < 1e-4
assert rise < sigma < missing

# Any slow fraction can hide below the error if its rate is low enough
delta = sigma / G_inf
for frac in (0.05, 0.3, 0.6, 0.9):
    slow = delta / (frac * window)
    m_a, m_b = missing_ode([t_a, t_b], frac, slow)
    assert m_a - m_b < delta
    assert m_b >= frac - delta * t_b / window

# With a lower limit on all rates, the plateau does bound the missing growth
rise_limit = norm.isf(0.05) * np.sqrt(2) * sigma
allowed_missing = 0.005        # nm per cycle, at the start of the window
kappa = -np.log(1 - rise_limit / allowed_missing) / window
barrier_limit = kT * np.log(k_fast / kappa)
visible_share = 1 - np.exp(-kappa * window)
for _ in range(500):
    rates = kappa * np.exp(rng.uniform(0, 6, 8))
    weights = rng.dirichlet(np.ones(8))
    left_a = np.sum(weights * np.exp(-rates * t_a))
    left_b = np.sum(weights * np.exp(-rates * t_b))
    assert left_a <= (left_a - left_b) / visible_share * (1 + 1e-10)
edge_a, edge_b = missing_ode([t_a, t_b], f, kappa)
assert abs(edge_a * visible_share / (edge_a - edge_b) - 1) < 1e-4
assert miss_a > (miss_a - miss_b) / visible_share   # slower class breaks it

# The usual one-class saturation fit to noise-free two-class data
fit_times = np.concatenate([[0.01, 0.02, 0.04, 0.08, 0.15, 0.3], pulses])
fit_data = G_inf * (1 - missing_ode(fit_times))
(fit_plateau, fit_rate), _ = curve_fit(
    lambda t, A, k: A * (1 - np.exp(-k * t)), fit_times, fit_data, p0=[0.1, 40])
fit_residual = np.max(np.abs(
    fit_data - fit_plateau * (1 - np.exp(-fit_rate * fit_times))))
fit_completion = 1 - np.exp(-fit_rate * t_b)
assert fit_residual < sigma
assert abs(fit_plateau - (1 - f) * G_inf) < sigma
assert fit_completion > 0.999 and growth(t_b) / G_inf < 0.9


# Power of two 5 percent tests: flatness, and known shape with unknown level
def powers(times, error):
    g = growth(times)
    lam = np.sum((g - g.mean())**2) / error**2
    dof = len(times) - 1
    flat = ncx2.sf(chi2.isf(0.05, dof), dof, lam)
    return lam, flat, norm.sf(norm.isf(0.05) - np.sqrt(lam))


def simulated_powers(times, error, trials=200_000):
    signal = G_inf * (1 - missing_ode(times))
    shape = signal - signal.mean()
    data = signal + error * rng.standard_normal((trials, len(times)))
    spread = np.sum((data - data.mean(axis=1, keepdims=True))**2, axis=1)
    z = data @ shape / (error * np.linalg.norm(shape))
    return (np.mean(spread / error**2 > chi2.isf(0.05, len(times) - 1)),
            np.mean(z > norm.isf(0.05)))


lam, flat_power, shape_power = powers(pulses, sigma)
repeats = int(np.ceil((norm.isf(0.05) + norm.isf(0.2))**2 / lam))
long_pulses = np.geomspace(t_a, 20.0, 7)
_, flat_long, shape_long = powers(long_pulses, sigma)
for times, error in ((pulses, sigma), (long_pulses, sigma),
                     (pulses, sigma / np.sqrt(repeats))):
    predicted = powers(times, error)[1:]
    for found, p in zip(simulated_powers(times, error), predicted):
        assert abs(found - p) < 5 * np.sqrt(p * (1 - p) / 200_000)

# Pulse that reveals the slow sites, and pulse that leaves 1 percent vacant
threshold = 3 * np.sqrt(2) * sigma
t_reveal = -np.log(np.exp(-k_slow * t_a) - threshold / (f * G_inf)) / k_slow
t_99 = np.log(f / 0.01) / k_slow
m = missing_ode([t_a, t_reveal, t_99])
assert abs(G_inf * (m[0] - m[1]) / threshold - 1) < 1e-4
assert abs(m[2] / 0.01 - 1) < 1e-4

# Neglected effects, sized with assumed rough energies and times
# Repulsion in eV: reached with the fast class full in the fast-class equation,
# and at full coverage of all sites in the slow-rate factor
repulsion = 0.05
crowded = solve_ivp(
    lambda t, x: -k_fast * x * np.exp(-repulsion * (1 - x) / kT),
    (0, t_a), [1.0], method="LSODA", rtol=1e-9, atol=1e-13)
crowded_left = (1 - f) * G_inf * crowded.y[0, -1]
crowded_slow = np.exp(-repulsion * (1 - f) / kT)
attempt, desorption_barrier, purge = 1e13, 1.6, 5.0
desorbed = growth(t_b) * -np.expm1(
    -attempt * np.exp(-desorption_barrier / kT) * purge)
ramp = 0.05
ramp_loss = growth(t_a) - growth(t_a - ramp)
drift = 5.0
hot_kT = const.k * (temperature + drift) / const.eV
drift_change = (np.exp(extra_barrier / kT - extra_barrier / hot_kT)
                * np.sqrt(temperature / (temperature + drift)) - 1)


def exchange_rise(hop):
    a, b = missing_ode([t_a, t_b], hop=hop)
    return G_inf * (a - b)


hop_seen = brentq(lambda w: exchange_rise(w) - threshold, 0.01, 0.9)
hop_fill = brentq(lambda w: missing_ode([t_a], hop=w)[0] - 0.01, 1.0, 20.0)
total = k_slow + hop_seen
lumped = G_inf * f * (np.exp(-total * t_a) - np.exp(-total * t_b))
assert abs(lumped / threshold - 1) < 0.02   # fast capture is not instantaneous
barrier_seen = kT * np.log(attempt / hop_seen)
barrier_fill = kT * np.log(attempt / hop_fill)
assert crowded_left < sigma and desorbed < sigma and ramp_loss < sigma

print(f"temperature {temperature:.0f} K; thermal energy {kT:.5f} eV")
print(f"precursor pressure {pressure_torr} Torr; mass {mass_u} u")
print(f"site density {sites_nm2} per nm2; film density {film_density} g/cm3")
print(f"Al density in film {al_per_nm3:.2f} per nm3")
print(f"slow fraction {f}; extra barrier {extra_barrier} eV")
print(f"impingement flux {flux/1e18:.0f} per nm2 per s")
print(f"hits per site {hit_rate:.0f} per s")
print(f"reaction probability: fast {s_fast}, slow {s_slow:.3e}")
print(f"fast rate {k_fast:.2f} per s; slow rate {k_slow:.5f} per s")
print(f"full growth G_inf {G_inf:.5f} nm/cycle")
print(f"cycles {cycles}; thickness error {thickness_error} nm")
print(f"growth error sigma {sigma:.5f} nm/cycle")
print(f"window {t_a} to {t_b} s; films {len(pulses)}")
print(f"growth at window start {growth(t_a):.5f} nm/cycle")
print(f"growth at window end {growth(t_b):.5f} nm/cycle")
print(f"rise in window {rise:.6f} nm/cycle = {rise/sigma:.3f} sigma")
print(f"missing at window end {missing:.5f} nm/cycle")
print(f"missing share of full growth {100*missing/G_inf:.2f} percent")
print(f"missing divided by rise {ratio:.1f}")
print(f"one-class fit: plateau {fit_plateau:.5f} nm/cycle")
print(f"one-class fit: rate {fit_rate:.2f} per s")
print(f"one-class fit: largest residual {fit_residual:.6f} nm/cycle")
print(f"noncentrality lambda {lam:.4f} (no unit)")
print(f"power, 0.5-2 s: flatness {flat_power:.4f}, shape {shape_power:.4f}")
print(f"power, 0.5-20 s: flatness {flat_long:.3f}, shape {shape_long:.3f}")
print(f"repeats of seven films for 80 percent shape power: {repeats}")
print(f"three-standard-error threshold {threshold:.5f} nm/cycle")
print(f"pulse whose rise reaches threshold {t_reveal:.1f} s")
print(f"pulse leaving 1 percent of sites vacant {t_99:.0f} s")
print(f"95 percent rise limit, zero seen: {rise_limit:.5f} nm/cycle")
print(f"missing growth to certify {allowed_missing} nm/cycle")
print(f"required lowest rate kappa {kappa:.3f} per s")
print(f"largest extra barrier certified (equal prefactors) {barrier_limit:.3f} eV")
print(f"repulsion {repulsion} eV: fast growth left {crowded_left:.2e} nm/cycle")
print(f"repulsion: slow rate multiplied by {crowded_slow:.3f}")
print(f"desorption barrier {desorption_barrier} eV; purge {purge} s")
print(f"desorption loss {desorbed:.2e} nm/cycle")
print(f"gas ramp {ramp} s: growth loss {ramp_loss:.2e} nm/cycle")
print(f"drift +{drift:.0f} K: slow rate change {100*drift_change:.1f} percent")
print(f"assumed attempt rate {attempt:.0e} per s")
print(f"exchange rate making rise visible {hop_seen:.3f} per s")
print(f"hopping barrier for that rate {barrier_seen:.3f} eV")
print(f"exchange rate filling all but 1 percent by 0.5 s: {hop_fill:.2f} per s")
print(f"hopping barrier for that rate {barrier_fill:.3f} eV")
print("all tests passed")
```

Printed output:

```
temperature 473 K; thermal energy 0.04076 eV
precursor pressure 0.01 Torr; mass 72.09 u
site density 4.0 per nm2; film density 3.0 g/cm3
Al density in film 35.44 per nm3
slow fraction 0.15; extra barrier 0.35 eV
impingement flux 19023 per nm2 per s
hits per site 4756 per s
reaction probability: fast 0.01, slow 1.865e-06
fast rate 47.56 per s; slow rate 0.00887 per s
full growth G_inf 0.11287 nm/cycle
cycles 200; thickness error 0.2 nm
growth error sigma 0.00100 nm/cycle
window 0.5 to 2.0 s; films 7
growth at window start 0.09602 nm/cycle
growth at window end 0.09624 nm/cycle
rise in window 0.000223 nm/cycle = 0.223 sigma
missing at window end 0.01663 nm/cycle
missing share of full growth 14.74 percent
missing divided by rise 74.6
one-class fit: plateau 0.09608 nm/cycle
one-class fit: rate 47.41 per s
one-class fit: largest residual 0.000156 nm/cycle
noncentrality lambda 0.0386 (no unit)
power, 0.5-2 s: flatness 0.0515, shape 0.0738
power, 0.5-20 s: flatness 0.384, shape 0.772
repeats of seven films for 80 percent shape power: 161
three-standard-error threshold 0.00424 nm/cycle
pulse whose rise reaches threshold 33.2 s
pulse leaving 1 percent of sites vacant 305 s
95 percent rise limit, zero seen: 0.00233 nm/cycle
missing growth to certify 0.005 nm/cycle
required lowest rate kappa 0.417 per s
largest extra barrier certified (equal prefactors) 0.193 eV
repulsion 0.05 eV: fast growth left 3.53e-05 nm/cycle
repulsion: slow rate multiplied by 0.353
desorption barrier 1.6 eV; purge 5.0 s
desorption loss 4.31e-05 nm/cycle
gas ramp 0.05 s: growth loss 7.48e-06 nm/cycle
drift +5 K: slow rate change 8.8 percent
assumed attempt rate 1e+13 per s
exchange rate making rise visible 0.207 per s
hopping barrier for that rate 1.284 eV
exchange rate filling all but 1 percent by 0.5 s: 6.09 per s
hopping barrier for that rate 1.146 eV
all tests passed
```
